# Matching a Charged Semiconductor Slab to Depletion Layer and Electrolyte: a program that tests the result

```python
"""
Result under test: a thin charged slab joined to a Mott-Schottky region by
continuity of averaged potential and displacement reproduces a microscopic
calculation that contains the whole depletion layer, and the applied potential
V divides as V = V_sc + slab drop + electrolyte drop.

Symbols: psi  = potential, charged minus neutral system, zero in electrolyte
         V    = electrode potential relative to the uncharged interface
         B    = V - psi(surface plane), total band bending
         D    = displacement (all charge except polarization charge)
         eps  = bulk permittivity, N = donor density
         s    = excess inverse capacitance of the slab termination
Internal units: nm, V, elementary charge e. Energies in eV.
The semiconductor is a chain of atomic planes: a filled tight-binding valence
band gives the polarization; donor electrons follow Boltzmann statistics.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma

Q = const.e
EPS0 = const.epsilon_0 / Q * 1e-9          # e/(V nm)
MICRO = Q * 1e14 * 1e6                     # e/nm^2 -> uC/cm^2
TEMPERATURE = 298.15
KT = const.k * TEMPERATURE / Q

# Rough typical values for donor-doped SnO2 in water, and round choices
HALF_GAP, HOP = 1.8, 2.1                   # eV
SPACING, AREA = 0.16, 0.10                 # nm, nm^2 per chain
EPS_BG = 8.0                               # lattice and remaining electrons
DONORS = 2e18 * 1e-21                      # nm^-3
STATES = 3e13 * 1e-14                      # nm^-2
LEVEL = 0.6                                # eV below Fermi level, flat band
STERN = 20.0 / MICRO                       # e/(V nm^2)
EPS_WATER, MOLAR = 78.0, 0.5
IONS = MOLAR * const.N_A * 1e-24           # nm^-3
DIFFUSE = np.sqrt(8 * EPS_WATER * EPS0 * KT * IONS)


class Chain:
    """Filled valence band of a chain with an even number of planes."""

    def __init__(self, planes):
        self.n = planes
        self.onsite = HALF_GAP * (-1.0) ** np.arange(planes)
        self.hop = np.full(planes - 1, HOP)
        energy, vec = eigh_tridiagonal(self.onsite, self.hop)
        half = planes // 2
        val, con = vec[:, :half], vec[:, half:]
        gaps = energy[half:][None, :] - energy[:half][:, None]
        pairs = val[:, :, None] * con[:, None, :] / np.sqrt(gaps)
        pairs = pairs.reshape(planes, -1)
        self.chi = -4 / AREA * pairs @ pairs.T
        self.neutral = 2 * (val ** 2).sum(axis=1)

    def polarization_charge(self, psi):
        _, vec = eigh_tridiagonal(self.onsite - psi, self.hop)
        density = 2 * (vec[:, :self.n // 2] ** 2).sum(axis=1)
        return -(density - self.neutral) / AREA


def solve(chain, bias, doped, back=0.0, states=0.0, stern=STERN, start=None):
    """Self-consistent psi on all planes and, last, at the Stern plane.
    The linear response only speeds up the iteration; the converged
    polarization charge comes from the full diagonalization."""
    n = chain.n
    link = np.full(n, EPS_BG * EPS0 / SPACING)
    link[-1] = stern
    poisson = (np.diag(np.append(link, 0) + np.append(0, link))
               - np.diag(link, 1) - np.diag(link, -1))
    psi = np.zeros(n + 1) if start is None else start.copy()
    rest = chain.polarization_charge(psi[:n]) - chain.chi @ psi[:n]
    idx = np.arange(n)
    for _ in range(60):
        converged = False
        for _ in range(300):
            carriers = doped * DONORS * np.exp((psi[:n] - bias) / KT)
            empty = 1 / (1 + np.exp((LEVEL - bias + psi[n - 1]) / KT))
            charge = np.zeros(n + 1)
            charge[:n] = (chain.chi @ psi[:n] + rest
                          + SPACING * (doped * DONORS - carriers))
            charge[0] += back
            charge[n - 1] += states * empty
            charge[n] = -DIFFUSE * np.sinh(psi[n] / (2 * KT))
            jac = poisson.copy()
            jac[:n, :n] -= chain.chi
            jac[idx, idx] += SPACING * carriers / KT
            jac[n - 1, n - 1] += states * empty * (1 - empty) / KT
            jac[n, n] += DIFFUSE / (2 * KT) * np.cosh(psi[n] / (2 * KT))
            step = np.linalg.solve(jac, charge - poisson @ psi)
            size = np.max(np.abs(step))
            psi += step * min(1.0, 0.04 / max(size, 1e-30))
            if size < 1e-9:
                converged = True
                break
        assert converged, "potential iteration did not converge"
        new = chain.polarization_charge(psi[:n]) - chain.chi @ psi[:n]
        change = np.max(np.abs(new - rest))
        rest = new
        if change < 1e-9:
            return psi
    raise AssertionError("polarization iteration did not converge")


def shifted(psi, change):
    guess = psi.copy()
    guess[:-1] += change
    return guess


def free_charge(psi, bias):
    return SPACING * DONORS * (1 - np.exp((psi[:-1] - bias) / KT))


# Bulk permittivity from the Brillouin-zone integral
phase = (np.arange(4000) + 0.5) * np.pi / 4000
band = np.sqrt(HALF_GAP ** 2 + (2 * HOP * np.cos(phase)) ** 2)
dipole2 = (HOP * SPACING * HALF_GAP * np.sin(phase)) ** 2 / band ** 4
EPS = EPS_BG * EPS0 + 2 / SPACING * np.mean(dipole2 / (2 * band)) / AREA


def space_charge(v_sc):
    v = v_sc / KT
    return np.sqrt(2 * EPS * KT * DONORS * (v + np.expm1(-v)))


def matched(slab, cut, bias, states, stern=STERN, keep_donors=True):
    doped = (np.arange(slab.n) >= cut) * float(keep_donors)

    def run(v_sc):
        return solve(slab, bias, doped, space_charge(v_sc), states, stern)

    def mismatch(v_sc):
        return v_sc + run(v_sc)[cut - 1:cut + 1].mean() - bias

    v_sc = brentq(mismatch, 1e-6, bias, xtol=1e-8)
    psi = run(v_sc)
    return v_sc, psi[cut - 1:cut + 1].mean() - psi[-2], psi[-2], psi


def closed_division(bias, eps, inverse_c, kt):
    v_n = eps * DONORS * inverse_c ** 2 / 2
    y = (np.sqrt(v_n + bias - kt) - np.sqrt(v_n)) ** 2
    return y + kt, np.sqrt(2 * eps * DONORS * y)


# Charged slab alone: permittivity and termination
slab, CUT = Chain(32), 16
probe = 0.01
psi = solve(slab, 0.0, np.zeros(slab.n), back=probe)
eps_slab = probe * 8 * SPACING / (psi[12] - psi[20])
assert abs(eps_slab / EPS - 1) < 3e-3
depth = (slab.n - CUT) * SPACING
s_end = (psi[CUT - 1:CUT + 1].mean() - psi[slab.n - 1]) / probe - depth / EPS

# Reference: the whole depletion layer in one microscopic calculation
full = Chain(320)
everywhere = np.ones(full.n)
grid = [0.2, 0.4, 0.6, 0.8, 1.0, 1.2, 1.4]
reference = {}
for states in (0.0, STATES):
    psi, old = np.zeros(full.n + 1), 0.0
    for bias in grid:
        psi = solve(full, bias, everywhere, states=states,
                    start=shifted(psi, bias - old))
        reference[states, bias], old = psi, bias

# Space-charge law at several depths of the microscopic chain
law_error = 0.0
psi = reference[0.0, 1.2]
for plane in (full.n - 16, full.n - 60, full.n - 100):
    d_left = free_charge(psi, 1.2)[:plane].sum()
    v_here = 1.2 - psi[plane - 1:plane + 1].mean()
    law_error = max(law_error, abs(space_charge(v_here) / d_left - 1))
assert law_error < 5e-3

# Matched thin slab against the reference
table, match_error = [], 0.0
for states in (0.0, STATES):
    for bias in grid:
        v_sc, v_slab, v_el, psi = matched(slab, CUT, bias, states)
        ref = reference[states, bias]
        match_error = max(match_error, abs(v_el - ref[-2]))
        if states:
            q_el = STERN * (psi[-2] - psi[-1])
            q_ss = states / (1 + np.exp((LEVEL - bias + v_el) / KT))
            table.append((bias, v_sc, v_slab, v_el, ref[-2], q_el, q_ss))
assert match_error < 1e-3

# Moving the cut plane, and leaving out donors in front of it
el_12 = matched(slab, 12, 1.0, 0.0)[2]
el_20 = matched(slab, 20, 1.0, 0.0)[2]
cut_shift = abs(el_12 - el_20)
assert cut_shift < 5e-4
el_keep = matched(slab, CUT, 1.0, 0.0)[2]
el_omit = matched(slab, CUT, 1.0, 0.0, keep_donors=False)[2]
assert abs(el_omit - el_keep) > 5 * cut_shift

# Closed division and capacitance law without surface states
inverse_el = 1 / STERN + 2 * KT / DIFFUSE
inverse_c = s_end + inverse_el
closed_error = 0.0
for bias in grid[1:]:
    d_closed = closed_division(bias, EPS, inverse_c, KT)[1]
    error = abs(d_closed * inverse_el - reference[0.0, bias][-2])
    closed_error = max(closed_error, error)
assert closed_error < 1e-3


def neighbours(bias, states, h):
    base = reference[states, bias]
    return [solve(full, bias + d, everywhere, states=states,
                  start=shifted(base, d)) for d in (-h, h)]


capacitance = {}
for bias in (0.6, 1.2):
    low, high = neighbours(bias, 0.0, 0.01)
    d_q = STERN * ((high[-2] - high[-1]) - (low[-2] - low[-1]))
    capacitance[bias] = d_q / 0.02
    law = inverse_c ** 2 + 2 * (bias - KT) / (EPS * DONORS)
    assert abs(capacitance[bias] ** -2 / law - 1) < 1e-2
slope = (capacitance[1.2] ** -2 - capacitance[0.6] ** -2) / 0.6
donors_found = 2 / (EPS * slope)
assert abs(donors_found / DONORS - 1) < 1e-2

# Differential share of the band bending with surface states
shares = []
for bias in (0.4, 0.8, 1.4):
    low, high = neighbours(bias, STATES, 0.005)
    measured = 1 - (high[-2] - low[-2]) / 0.01
    psi = reference[STATES, bias]
    d_sc = free_charge(psi, bias).sum()
    c_sc = 1 / (d_sc / (EPS * DONORS) + s_end)
    empty = 1 / (1 + np.exp((LEVEL - bias + psi[-2]) / KT))
    c_ss = STATES * empty * (1 - empty) / KT
    c_dif = DIFFUSE / (2 * KT) * np.cosh(psi[-1] / (2 * KT))
    c_el = 1 / (1 / STERN + 1 / c_dif)
    predicted = c_el / (c_el + c_sc + c_ss)
    assert abs(measured - predicted) < 1e-2
    shares.append((bias, measured, predicted, c_sc, c_ss, c_el))

# Sizes of neglected effects, for the numbers of this example
mass = (const.hbar ** 2 * HALF_GAP * Q
        / (4 * (HOP * Q) ** 2 * (SPACING * 1e-9) ** 2))
mass_ratio = mass / const.m_e
LIGHT_MASS = 0.2                           # rough lighter principal mass


def fermi_integral(order, eta):
    value = quad(lambda x: x ** order / (1 + np.exp(x - eta)), 0, 60,
                 points=[1.0, 5.0])[0]
    return value / gamma(order + 1)


def degeneracy_offset(dos_mass):
    n_c = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * TEMPERATURE
               / const.h ** 2) ** 1.5 * 1e-27
    eta = brentq(lambda x: fermi_integral(0.5, x) - DONORS / n_c, -15, 15)
    ratio = fermi_integral(1.5, eta) / fermi_integral(0.5, eta)
    return n_c, KT * (ratio - 1)


n_c, offset = degeneracy_offset(mass_ratio)
dos_aniso = (mass_ratio ** 2 * LIGHT_MASS) ** (1 / 3)
offset_aniso = degeneracy_offset(dos_aniso)[1]
last = reference[STATES, 1.4]
bending = 1.4 - last[-2]
field = free_charge(last, 1.4).sum() / EPS            # V/nm
width = np.sqrt(2 * EPS * (bending - KT) / DONORS)
zener = (np.pi * np.sqrt(mass) * (2 * HALF_GAP * Q) ** 1.5
         / (2 * np.sqrt(2) * const.hbar * Q * field * 1e9))
eps_si = EPS / EPS0 * const.epsilon_0
e00 = const.hbar / 2 * np.sqrt(DONORS * 1e27 / (mass * eps_si))
grain = DONORS ** (1 / 3) / (4 * np.pi * EPS)
eps_mean = (EPS + EPS_WATER * EPS0) / 2
grain_ss = np.sqrt(STATES) / (4 * np.pi * eps_mean)
el_eps = [closed_division(1.0, r * EPS0, inverse_c, KT)[1] * inverse_el
          for r in (10.0, 14.0)]
kt_hot = const.k * 353.15 / Q
el_hot = closed_division(1.0, EPS, inverse_c, kt_hot)[1] * inverse_el
el_stern = [matched(slab, CUT, 1.0, STATES, stern=c / MICRO)[2]
            for c in (10.0, 40.0)]

print(f"Gap {2*HALF_GAP:.1f} eV, hopping {HOP:.1f} eV, T {TEMPERATURE:.2f} K")
print(f"Plane spacing {SPACING:.2f} nm, area per chain {AREA:.2f} nm^2")
print(f"Donors {DONORS*1e21:.1e} cm^-3, surface states {STATES*1e14:.1e} cm^-2")
print(f"Surface level below Fermi level at flat band {LEVEL:.2f} eV")
print(f"Stern {STERN*MICRO:.1f} uF/cm^2, salt {MOLAR:.1f} mol/L, "
      f"water permittivity {EPS_WATER:.0f}")
print(f"Diffuse-layer capacitance at zero charge "
      f"{DIFFUSE/(2*KT)*MICRO:.1f} uF/cm^2")
print(f"Thermal voltage {KT*1e3:.2f} mV")
print(f"Background relative permittivity {EPS_BG:.1f}")
print(f"Relative permittivity: zone integral {EPS/EPS0:.4f}, "
      f"slab slope {eps_slab/EPS0:.4f}")
print(f"Planes: slab {slab.n}, reference {full.n}; cut depth {depth:.2f} nm")
print(f"Termination s {s_end/MICRO:.5f} cm^2/uF, "
      f"1/C_el {inverse_el/MICRO:.5f} cm^2/uF")
print(f"Largest relative error of space-charge law {law_error:.1e}")
print("With surface states: V, V_sc, slab, electrolyte, reference "
      "electrolyte (V); Q_total, Q_states (uC/cm^2)")
for row in table:
    print("  " + " ".join(f"{x:.4f}" for x in row[:5])
          + f" ; {row[5]*MICRO:.3f} {row[6]*MICRO:.3f}")
print(f"Largest matched-reference difference {match_error*1e3:.3f} mV")
print(f"Change on moving cut by 8 planes {cut_shift*1e3:.4f} mV")
print(f"Electrolyte drop at 1.0 V, no states: {el_keep*1e3:.2f} mV; "
      f"slab donors omitted {el_omit*1e3:.2f} mV")
v_x, d_x = closed_division(1.0, EPS, inverse_c, KT)
print(f"Closed form at 1.0 V: space charge {v_x:.4f} V, "
      f"electrolyte {d_x*inverse_el*1e3:.2f} mV, D {d_x*MICRO:.3f} uC/cm^2")
print(f"V_N {EPS*DONORS*inverse_c**2/2*1e3:.3f} mV; "
      f"largest closed-form error {closed_error*1e3:.3f} mV")
for bias, c in capacitance.items():
    print(f"Total capacitance at {bias:.1f} V, no states {c*MICRO:.4f} uF/cm^2")
print(f"Donors from Mott-Schottky slope {donors_found*1e21:.4e} cm^-3")
print("dB/dV: V, reference, formula; C_sc, C_ss, C_el (uF/cm^2)")
for row in shares:
    print(f"  {row[0]:.1f} V {row[1]:.4f} {row[2]:.4f} ; "
          + " ".join(f"{x*MICRO:.3f}" for x in row[3:]))
print(f"At 1.4 V with states: bending {bending:.3f} V, "
      f"width {width:.1f} nm, peak field {10*field:.3f} MV/cm")
print(f"Bending/gap {bending/(2*HALF_GAP):.3f}; "
      f"interband tunnelling exponent {zener:.0f}")
print(f"Mass along chain {mass_ratio:.3f} m_e, N_c {n_c*1e21:.2e} cm^-3")
print(f"Degeneracy shift {offset*1e3:.2f} mV; "
      f"with one mass {LIGHT_MASS:.1f} m_e {offset_aniso*1e3:.2f} mV")
print(f"Barrier tunnelling energy E00 {e00*1e3:.1f} meV, "
      f"E00/kT {e00/KT:.2f}")
print(f"Unscreened potential of one neighbour at mean spacing: donors {grain*1e3:.1f} mV, "
      f"surface charges {grain_ss*1e3:.1f} mV")
print(f"Electrolyte drop at 1.0 V, no states, permittivity 10 and 14: "
      f"{el_eps[0]*1e3:.1f} and {el_eps[1]*1e3:.1f} mV")
print(f"Same at 353.15 K, fixed capacitances {el_hot*1e3:.2f} mV")
print(f"Electrolyte drop at 1.0 V with states, Stern 10 and 40 uF/cm^2: "
      f"{el_stern[0]:.3f} and {el_stern[1]:.3f} V")
print("finished without a failed check")
```

Output:

```
Gap 3.6 eV, hopping 2.1 eV, T 298.15 K
Plane spacing 0.16 nm, area per chain 0.10 nm^2
Donors 2.0e+18 cm^-3, surface states 3.0e+13 cm^-2
Surface level below Fermi level at flat band 0.60 eV
Stern 20.0 uF/cm^2, salt 0.5 mol/L, water permittivity 78
Diffuse-layer capacitance at zero charge 161.0 uF/cm^2
Thermal voltage 25.69 mV
Background relative permittivity 8.0
Relative permittivity: zone integral 11.7866, slab slope 11.7866
Planes: slab 32, reference 320; cut depth 2.56 nm
Termination s -0.00606 cm^2/uF, 1/C_el 0.05621 cm^2/uF
Largest relative error of space-charge law 1.8e-05
With surface states: V, V_sc, slab, electrolyte, reference electrolyte (V); Q_total, Q_states (uC/cm^2)
  0.2000 0.1140 0.0677 0.0183 0.0183 ; 0.325 0.000
  0.4000 0.2671 0.1057 0.0272 0.0272 ; 0.485 0.001
  0.6000 0.4107 0.1310 0.0584 0.0584 ; 1.039 0.449
  0.8000 0.4686 0.1398 0.1916 0.1916 ; 3.419 2.792
  1.0000 0.5485 0.1510 0.3005 0.3005 ; 5.382 4.709
  1.2000 0.7170 0.1722 0.3108 0.3108 ; 5.568 4.806
  1.4000 0.8929 0.1917 0.3153 0.3153 ; 5.650 4.807
Largest matched-reference difference 0.000 mV
Change on moving cut by 8 planes 0.0000 mV
Electrolyte drop at 1.0 V, no states: 44.43 mV; slab donors omitted 40.15 mV
Closed form at 1.0 V: space charge 0.9603 V, electrolyte 44.44 mV, D 0.791 uC/cm^2
V_N 0.421 mV; largest closed-form error 0.011 mV
Total capacitance at 0.6 V, no states 0.5394 uF/cm^2
Total capacitance at 1.2 V, no states 0.3773 uF/cm^2
Donors from Mott-Schottky slope 2.0001e+18 cm^-3
dB/dV: V, reference, formula; C_sc, C_ss, C_el (uF/cm^2)
  0.4 V 0.9610 0.9611 ; 0.694 0.027 17.794
  0.8 V 0.2803 0.2802 ; 0.536 45.543 17.941
  1.4 V 0.9786 0.9786 ; 0.397 0.000 18.140
At 1.4 V with states: bending 1.085 V, width 26.3 nm, peak field 0.808 MV/cm
Bending/gap 0.301; interband tunnelling exponent 187
Mass along chain 0.304 m_e, N_c 4.16e+18 cm^-3
Degeneracy shift 2.16 mV; with one mass 0.2 m_e 2.66 mV
Barrier tunnelling energy E00 13.9 meV, E00/kT 0.54
Unscreened potential of one neighbour at mean spacing: donors 15.4 mV, surface charges 17.6 mV
Electrolyte drop at 1.0 V, no states, permittivity 10 and 14: 41.0 and 48.3 mV
Same at 353.15 K, fixed capacitances 44.33 mV
Electrolyte drop at 1.0 V with states, Stern 10 and 40 uF/cm^2: 0.387 and 0.171 V
finished without a failed check
```
